Oxide-trap depth profiles from the frequency dependence of charge pumping

**Theorem.** Let Q(f) be the charge per cycle and unit gate area that recombines in a MOS transistor pumped by square gate pulses of frequency f. Let the traps at depth x in the oxide have the capture time τ(x) = τ0 exp(x/λ). Under assumptions A1 to A4 below, the trap density is

N(x_f) ≈ −(1/qλ) dQ/d ln f,

x_f = λ ln[e^γ/(π f τ0)],

where q > 0 is the elementary charge and γ = 0.5772… is Euler's constant. More precisely, the right side of the first line is an average of N over depth, with mean x_f and standard deviation 1.15 λ. With primes for d/d ln f and v = 1.319, the leading effect of this averaging is removed by

N(x_f) ≈ −(1/qλ)[Q′ − (v/2)Q‴],

which leaves an error of order λ³ d³N/dx³.

Here N(x), in cm⁻³, is the density integrated over the energies that take part in pumping. The charge follows from the measured substrate current I and the gate area A as Q = I/(fA). It is this charge per cycle, not the current, that is differentiated.

**Assumptions.**

A1. The gate spends t = 1/(2f) in inversion and the same time in accumulation. The two levels and the edges of the pulse stay fixed while f varies. The edges are short against the trap times at the depths probed.

A2. Electron capture in inversion and hole capture in accumulation have the same τ(x), independent of energy. Traps act independently.

A3. N(x) varies slowly over λ, and x_f lies several λ from both faces of the oxide, x = 0 and x = d.

A4. All other contributions to Q are independent of f.

A4 covers fast interface traps, which complete their capture on every plateau. It also covers oxide traps so shallow that they emit during the edges: they are saturated, so their charge depends on the edges but not on the plateau time. If the edges were lengthened in proportion to the period, more carriers would be emitted at low f before they could recombine. This charge would then rise with f and make the apparent trap density too low.

## The charge pumped by one trap

**Lemma 1.** With a = t/τ_n and b = t/τ_p for electron and hole capture, a trap pumps on average

P(a,b) = (1 − e^(−a))(1 − e^(−b))/(1 − e^(−a−b))

electrons per cycle. For a = b this is tanh(a/2).

*Proof.* Let u be the occupancy at the start of inversion and w that at its end. The empty fraction decays by e^(−a) in inversion and the filled fraction by e^(−b) in accumulation:

1 − w = (1 − u)e^(−a),  u = w e^(−b).

Inserting the second equation into the first gives w(1 − e^(−a−b)) = 1 − e^(−a). The electrons captured in inversion, w − u, equal the holes captured in accumulation. Each pair transfers one electron, a charge of magnitude q, from source and drain to the substrate, and

w − u = w(1 − e^(−b)) = P(a,b).

For a = b the denominator is (1 − e^(−a))(1 + e^(−a)), so P = (1 − e^(−a))/(1 + e^(−a)) = tanh(a/2). ∎

Since a/2 = 1/(4fτ), the total charge is

Q(f) = Q_it + q∫₀^d N(x) tanh z dx,  z = e^(−x/λ)/(4fτ0),

where Q_it is the constant part. Shallow traps have z ≫ 1 and pump one electron per cycle. Deep traps have z ≪ 1 and hardly respond.

## Frequency acts as a shift in depth

**Lemma 2.** Define K = −∂P/∂x. Then

−Q′/(qλ) = ∫₀^d N(x)K dx,

and K is positive with unit area, up to tails outside the oxide.

*Proof.* P depends on x and f through z alone. From its definition, ∂z/∂ln f = −z and ∂z/∂x = −z/λ. Therefore ∂P/∂ln f = λ ∂P/∂x = −λK. Differentiating Q under the integral gives the stated equation. P falls steadily with x, so K > 0, and its area is P(0) − P(d), which differs from 1 by the tails. ∎

The proof also holds if τ_p/τ_n is a constant other than 1, since P then still depends on z alone. The factor λ is unchanged, but the mean depth and the variance of the kernel change.

**Corollary.** For uniform N, integration by parts gives ∫₀^d P dx = dP(d) + ∫₀^d xK dx ≈ x_f, so

Q = Q_it + qN x_f.

The charge is that of all traps down to x_f. It falls by 2.303 qλN per decade of frequency.

## Where the kernel is centred

**Lemma 3.** The mean of K is x_f = λ ln[e^γ/(πfτ0)].

*Proof.* Since P = tanh z, the weight K dx becomes sech²z dz on 0 < z < ∞, and

x = λ[ln(1/(4fτ0)) − ln z].

We need the mean of ln z. Let M(s) = ∫₀^∞ z^s sech²z dz. Its logarithm generates the cumulants of ln z: the first derivative at s = 0 is the mean and the second is the variance, because M(0) = 1. From

sech²z = 4e^(−2z)/(1 + e^(−2z))² = 4 Σ_{n≥1} (−1)^(n−1) n e^(−2nz)

and ∫₀^∞ z^s e^(−2nz) dz = Γ(1+s)/(2n)^(1+s), termwise integration, absolutely convergent for s > 1, gives

M(s) = 2^(1−s) Γ(1+s) η(s),  η(s) = Σ_{n≥1} (−1)^(n−1) n^(−s).

Both sides are analytic for s > −1 once η is continued, so the equation holds at s = 0. The continuation follows by adding the series to itself shifted by one term:

2η(s) = 1 + Σ_{n≥1} (−1)^(n−1)[n^(−s) − (n+1)^(−s)].

At s = 0 the brackets vanish and η(0) = 1/2. The derivative there is

2η′(0) = Σ_{n≥1} (−1)^(n−1) ln[(n+1)/n] = ln[(2/1)(2/3)(4/3)(4/5)…] = ln(π/2),

by Wallis's product. Hence η′(0)/η(0) = ln(π/2). With Γ′(1) = −γ,

⟨ln z⟩ = −ln 2 − γ + ln(π/2) = ln(π/4) − γ = −0.819.

The mean depth is therefore λ[ln(1/(4fτ0)) + γ + ln(4/π)], and the factors of 4 cancel. ∎

The variance of ln z, found by numerical integration, is v = 1.319. It agrees with the second derivative of ln M at s = 0. The standard deviation in depth is √v λ = 1.15 λ.

At the mean depth the trap time is τ(x_f) = e^γ/(πf) = 0.567/f, slightly longer than the half period.

## Removing the blur

*Proof of the theorem.* Write D = −Q′/(qλ). Expanding N about x_f inside the average of Lemma 2, the linear term vanishes because x_f is the mean:

D = N + (v/2)λ² d²N/dx² + O(λ³ d³N/dx³).

The depth x_f changes by −λ per unit of ln f. Two derivatives remove the sign, so D″ = λ² d²N/dx² to leading order. Thus N = D − (v/2)D″, and D″ = −Q‴/(qλ) gives the theorem. ∎

**Discrete readings.** Take four readings Q₁ to Q₄ with rising frequency, equally spaced by h in ln f and centred on f. They give three slopes

s_i = (Q_i − Q_{i+1})/(qλh).

Each slope is the mean of D over an interval h. A uniform distribution of width h has variance h²/12, which adds to v. Replacing D″ by the second difference over h² yields

N(x_f) ≈ s₂ − k(s₁ − 2s₂ + s₃),  k = ½(v/h² + 1/12).

The order of the errors was tested on a Gaussian hump of standard deviation 0.5 nm, read 0.742 standard deviations from its centre, with h = (ln 10)/3 fixed. Halving λ from 0.02 to 0.01 nm reduced the error of s₂ by a factor 3.83 and that of the sharpened value by 7.98. The expected leading factors are 4 and 8. At the chosen point the fourth derivative of the hump vanishes, which removes the next correction to the sharpened value.

## From cm⁻³ to cm⁻³ eV⁻¹

**Proposition 1.** Let G be the difference between the Fermi level in inversion, E_n, and that in accumulation, E_p, each measured from the surface bands of the silicon. Let F_inv and F_acc be the magnitudes of the oxide fields. For W ≫ kT and q(F_inv + F_acc)x ≫ kT the energy window of saturated traps is

W(x) = G − q(F_inv + F_acc)x.

If the trap density D_ot is flat in energy over this window, D_ot(x) = N(x)/W(x).

*Derivation.* In inversion the oxide field lowers a trap level at depth x by qF_inv x relative to the surface bands. In accumulation it raises the level by qF_acc x. Hence

E_acc = E_inv + q(F_inv + F_acc)x.

Detailed balance fixes the emission rates. In units of 1/τ, a level E emits electrons at the rate exp[(E − E_n)/kT] and holes at exp[(E_p − E)/kT]. For surface layers that are neither degenerate nor quantised, these rates depend on the level's position relative to the bands, not on the carriers present. We use them on both plateaus.

A trap with E_acc > E_n returns its electron to the conduction band before a hole arrives. A trap with E_inv < E_p is filled from the valence band, and the hole so released is merely recaptured later. Neither carries pumped charge, provided that source and drain collect the electrons emitted in accumulation. This requires a gate short against the electron diffusion length in the substrate; otherwise some of these electrons recombine there and add to the measured current. What remains is E_p < E_inv and E_acc < E_n, an interval of width W. With these rates the field narrows the window. When G is close to the silicon gap, the levels so excluded lie inside the silicon bands on the opposite plateau, where the exponential form of the emission rates is not assured. If emission there levelled off at r/τ, a saturated trap would still pump a share of about 1/(1 + r), and the window would be wider than W.

Consider the lower edge, with y = (E_p − E_inv)/kT. In inversion the filling rate is 1 from the conduction band and e^y from the valence band. In accumulation the level lies many kT higher, so filling from the valence band is negligible there and the trap empties at the rate 1. If the trap fills completely, the pumped share is 1/(1 + e^y). This rounds the edge symmetrically and leaves the width unchanged.

If a ≪ 1, the occupancy stays near a constant value φ. Filling and emptying balance when (1 + e^y)(1 − φ) = φ, so 1 − φ = 1/(2 + e^y), and the pumped number is

a(1 − φ) = a/(2 + e^y) = (a/2)/(1 + e^(y − ln 2)).

The edge has moved outward by kT ln 2. The upper edge behaves alike with electrons and holes exchanged, so barely filled traps have the width W + 2kT ln 2. ∎

With G = 1.1 eV, 2 MV/cm on each plateau and 300 K, W at 1 nm is 1.1 − 0.4 = 0.700 eV. A model with all four rates gives 0.700 eV for saturated and 0.736 eV for barely filled traps, as predicted by 2kT ln 2 = 0.036 eV.

## Electrons and holes with different tunnelling lengths

**Proposition 2.** Let τ_n and τ_p grow with lengths λ_n > λ_p. For uniform N, the apparent length −Q′/(qN) lies between λ_p and λ_n, up to the kernel tails. Where holes are much slower, a ≫ b, the profile formula holds with

λ → λ_p,  x_f = λ_p[ln(1/(2fτ0)) + γ],  v = π²/6,

where τ0 is now the prefactor for holes.

*Proof.* With subscripts a and b for partial derivatives,

−∂P/∂ln f = aP_a + bP_b,  −∂P/∂x = aP_a/λ_n + bP_b/λ_p.

Put α = e^(−a) and β = e^(−b), so P = (1 − α)(1 − β)/(1 − αβ). Then

∂P/∂α = (1 − β)[−(1 − αβ) + β(1 − α)]/(1 − αβ)² = −(1 − β)²/(1 − αβ)² < 0.

Since α falls with a, P_a > 0. By symmetry P_b > 0. The first expression therefore lies between λ_p and λ_n times the second, and integration over x gives the first claim.

Now let a ≫ b. If b is not small, a ≫ 1 and P → 1 − e^(−b). If b ≪ 1, then P ≈ b(1 − α)/(1 − α + αb), and αb is negligible against 1 − α, so P → b. Both cases agree with P = 1 − e^(−b). The kernel weight is e^(−z)dz with z = b = e^(−x/λ_p)/(2fτ0). Its transform is Γ(1+s), whose logarithm has first derivative −γ and second derivative π²/6 at s = 0. ∎

## Worked example

The parameters are round: λ = 0.08 nm, τ0 = 0.1 ns, a 6 nm oxide, the fields and G used above, and 3×10¹⁰ cm⁻² recombining interface traps. The assumed profile, with x in nm, is

D_ot = 10¹⁸ exp(−x/0.8) + 5×10¹⁷ exp[−(x − 1.2)²/(2·0.25²)] cm⁻³ eV⁻¹.

Q was computed from the integral and then inverted, so this is a test on synthetic data.

At 1 kHz, fτ0 = 10⁻⁷ and

x_f = 0.08 ln(0.56693/10⁻⁷) = 0.08 × 15.551 = 1.244 nm.

Readings at 316, 681, 1468 and 3162 Hz, so h = 0.7675, give Q = 16.5255, 16.1608, 15.7560 and 15.3238 nC/cm². With the unrounded difference of the two middle readings, 0.4047 nC/cm², the middle slope is

s₂ = 0.4047×10⁻⁹/(1.602×10⁻¹⁹ × 0.08×10⁻⁷ × 0.7675) = 4.11×10¹⁷ cm⁻³.

The outer slopes are s₁ = 3.71×10¹⁷ and s₃ = 4.39×10¹⁷ cm⁻³. With k = 1.161 and the unrounded second difference −0.126×10¹⁷,

N = (4.114 + 1.161 × 0.126)×10¹⁷ = 4.26×10¹⁷ cm⁻³.

The window is W = 1.1 − 0.4 × 1.244 = 0.602 eV. Dividing the unrounded N by the unrounded W gives

D_ot(1.24 nm) = 7.07×10¹⁷ cm⁻³ eV⁻¹ = 7.07×10²³ m⁻³ eV⁻¹.

The assumed value is 7.03×10¹⁷ cm⁻³ eV⁻¹. Over seven frequencies from 100 Hz to 100 kHz, or depths from 1.43 to 0.88 nm, the largest error in N relative to the assumed profile is 3.7 % for s₂ and 1.4 % after sharpening. With the four-rate model supplying the data, the largest error is 0.6 %. The thermal edges thus do no harm here; this smaller figure does not mean that they improve the method.

**Noise.** Written in the readings, the sharpened value has weights −k, 1 + 3k, −(1 + 3k) and k, divided by qλh. For independent errors its noise exceeds that of s₂ by √[(1 + 3k)² + k²] = 4.6. At 1 kHz, an error of 0.1 % in each Q produces an error of 5.4 % in s₂ and 25 % in the sharpened value, both relative to the sharpened N. The correction itself is only 3.6 % of s₂. Sharpening this point is worthwhile only with readings much better than 0.1 %; otherwise s₂ is the better estimate.

## Comparison with real silicon transistors

For SiO2 on silicon, a rough tunnelling mass of 0.4 electron masses and rough barriers of 3.1 eV for electrons and 4.6 eV for holes give λ_n = 0.088 nm and λ_p = 0.072 nm. Other hole masses or another model of the oxide bands give other lengths, so this pair is only an example; the value 0.08 nm used above lies between its members. With these two lengths and equal prefactors, the uniform-profile length at 1 kHz is 0.072 nm, practically that of holes. Reading such data with λ = 0.08 nm gives errors up to 26 % over the seven frequencies, relative to the assumed density at the depth assigned. The hole-limited formula reduces this to 0.9 % and places the 1 kHz point at 1.15 instead of 1.24 nm. The assumed trap density is high for a good thermal oxide and closer to a degraded one. If it were ten times lower with the same interface traps, Q would fall from about 15.9 to 5.9 nC/cm², and the 5.4 % noise would become 5.4 × 10 × 5.9/15.9 ≈ 20 %. Real oxides also break the assumption of a single τ0: capture requires lattice relaxation, which differs from trap to trap. A tenfold change of τ0 moves the depth by λ ln 10 = 0.18 nm. If log₁₀ τ0 has a standard deviation of one decade, independent of depth, the variances add and the resolution worsens from 0.09 to √(0.092² + 0.184²) ≈ 0.21 nm. The example profile, read with v = 1.319 unchanged, is then recovered with errors up to 13 % for s₂ and 12 % after sharpening, because v no longer describes the blur.

Four further effects were estimated separately. The oxide field lowers the electron tunnelling exponent at 1.24 nm by 2 %, so a given electron capture time belongs to a depth about 2 % larger. The local decay length, which scales N, grows by about 4 %. If the common capture time of the worked example is tilted like a 3.1 eV barrier and read with constant λ, the largest error of the sharpened value rises from 1.4 % to 6.5 %, above the 3.7 % of s₂ without the field. With both barriers tilted, the largest error of the hole-limited formula rises from 0.9 % to 2.3 %. The other three effects are small in this example. The edges of 50 ns take 1 % of the half period at 100 kHz, where τ(x_f) is 5.7 μs. The pumped charge at 1 kHz corresponds to a field of 0.05 MV/cm, against the applied 2 MV/cm. Direct tunnelling through a defect-free 6 nm oxide, estimated with an attempt rate of 10¹³ s⁻¹, contributes about 10⁻¹³ nC/cm² per cycle at 100 Hz. This estimate excludes leakage through traps and does not carry over to much thinner oxides, where leakage per cycle grows as 1/f and would enter the derivative.

Frequency data alone fix neither λ nor τ0. A different λ rescales both density and depth, while a different τ0 shifts the depth scale and, through W(x), also changes the density per eV. The density per eV depends on G as well, and the round value of 1.1 eV is only a model value. At 2 MV/cm and substrate doping up to about 5×10¹⁷ cm⁻³ the Fermi levels of real surface layers lie inside the silicon bands, and quantisation moves them further, so G can exceed 1.1 eV by up to about 0.3 eV. The simple emission rates behind W(x) then also become inexact. For a real device this can change D_ot by tens of per cent, while N, which does not use W(x), is unaffected. The complete table of recovered and assumed densities is in the numerical output.

Computed values

```
tunnelling length 0.08 nm, tau0 1.0e-10 s, kT 0.02585 eV
Fermi span 1.1 eV, field 2.0 MV/cm, tilt 0.40 eV/nm
oxide 6.0 nm, interface traps 3.0e+10 cm^-2
kernel mean of ln z -0.81878, variance v 1.31895
kernel standard deviation 1.1485 lengths = 0.0919 nm
exp(gamma)/pi 0.56693
error ratio on halving length: plain 3.830, sharpened 7.978
window at 1 nm: formula 0.7000 eV, saturated 0.7000 eV
window at 1 nm, barely filled traps 0.7358 eV
2 kT ln2 0.0358 eV
reading step in ln f 0.76753
Q at 316.2 Hz: 16.5255 nC/cm^2
Q at 681.3 Hz: 16.1608 nC/cm^2
Q at 1467.8 Hz: 15.7560 nC/cm^2
Q at 3162.3 Hz: 15.3238 nC/cm^2
three slopes as density (cm^-3): 3.7078e+17, 4.1138e+17, 4.3935e+17
sharpening coefficient 1.1611
1 kHz: depth 1.2440 nm, plain 4.1138e+17, sharpened 4.2606e+17 cm^-3
1 kHz: window 0.6024 eV
1 kHz: recovered D_ot 7.0730e+17 cm^-3 eV^-1
1 kHz: assumed D_ot 7.0348e+17 cm^-3 eV^-1
f (Hz), depth (nm), plain, sharpened, assumed N (cm^-3)
      100  1.4283 2.6793e+17 2.6669e+17 2.6293e+17
      316  1.3361 3.4685e+17 3.5436e+17 3.5024e+17
     1000  1.2440 4.1138e+17 4.2606e+17 4.2376e+17
     3162  1.1519 4.4798e+17 4.6434e+17 4.6522e+17
    10000  1.0598 4.5349e+17 4.6505e+17 4.6861e+17
    31623  0.9677 4.3695e+17 4.3985e+17 4.4417e+17
   100000  0.8756 4.1476e+17 4.0929e+17 4.1250e+17
worst error: plain 3.71 %, sharpened 1.43 %
worst error with thermal window edges 0.59 %
rough mass 0.4 m_e, barriers 3.1 and 4.6 eV
WKB lengths: electrons 0.0876 nm, holes 0.0719 nm
apparent length, uniform traps, 1 kHz 0.0720 nm
unequal lengths, common-length reading: worst error 26.19 %
unequal lengths, hole-limited reading: worst error 0.91 %
hole-limited depth at 1 kHz 1.1513 nm
barrier tilt lowers exponent at 1 kHz depth by 2.03 %
depth shift for tenfold tau0 0.1842 nm
edge time 50 ns = 1.00 % of half period at 100 kHz
field of pumped charge at 1 kHz 0.0462 MV/cm
oxide leakage per cycle at 100 Hz 8.0e-14 nC/cm^2 (attempt rate 1e+13 /s)
0.1 % reading noise at 1 kHz: plain 5.4 %
0.1 % reading noise at 1 kHz: sharpened 24.9 %
```
